**Lecturer:** Here is the problem. A rigid square die of side $L$ = 10 mm and thickness $t$ = 20 µm sits on a water film above a fixed pad of equal size. It is released from rest at a lateral offset of 1 nm. Evaporation has thinned the film to $h$ = 800 nm in case A and $h$ = 20 nm in case B. The assumed model parameters are viscosity $\mu$ = 0.001 Pa s, surface tension $\gamma$ = 0.07 N/m and die density $\rho$ = 2300 kg/m³. Does the die oscillate, and how fast does it centre?

**Student:** What may I take for granted?

**Lecturer:** A frictionless guide fixes $h$ during each motion. The film edges stay pinned to die and pad, with flat side faces. The film has no inertia and gives the only drag. The offset $x$ runs parallel to one side, with $|x|\ll h$; the largest ratio here is 0.050.

**Student:** Where does a restoring force come from, if the film volume never changes?

**Lecturer:** From surface area. The two faces crossing the motion tilt, and each has area $L\sqrt{h^2+x^2}$. The other two become parallelograms of unchanged area $Lh$. So

$$E=2\gamma L\sqrt{h^2+x^2}+\text{const},\qquad k=E''(0)=\frac{2\gamma L}{h}.$$

The velocity profile is linear, so the shear stress is $\mu\dot x/h$ and the drag coefficient is $c=\mu L^2/h$. With $m=\rho tL^2$,

$$m\ddot x+c\dot x+kx=0.$$

Inserting $x\propto e^{-s\theta}$, where $\theta$ is time, gives

$$s=\frac{c\pm\sqrt{c^2-4mk}}{2m}.$$

The die oscillates if $4mk>c^2$, that is, if

$$h>h_c=\frac{\mu^2L}{8\rho t\gamma}.$$

**Student:** Numbers, please.

**Lecturer:** $h_c$ = (0.001 Pa s)² (10 mm) / [8 (2300 kg/m³)(20 µm)(0.07 N/m)] = 388 nm. Case A lies above it and oscillates; case B lies below it and is overdamped.

**Student:** Then B must centre more slowly the thinner it gets. The drag grows as $1/h$!

**Lecturer:** So does the stiffness. The slower root has the time constant

$$\frac1{s_-}=\frac{c+\sqrt{c^2-4mk}}{2k}=\frac{\tau}{2}\left(1+\sqrt{1-\frac{h}{h_c}}\right),\qquad \tau=\frac ck=\frac{\mu L}{2\gamma}.$$

For $h\ll h_c$ this tends to $\tau$, and $h$ drops out:

$\tau$ = (0.001 Pa s)(10 mm) / [2 (0.07 N/m)] = 71.4 µs.

**Student:** "Tends to" isn't "equals".

**Lecturer:** Right. In case B, $h/h_c$ = 0.0515, and the full expression gives 70.5 µs, which is 1.3 % below $\tau$.

**Student:** Can I use $\tau$ for case A too?

**Lecturer:** No. There the roots are complex, and the amplitude envelope decays with the time constant

$$\frac{2m}{c}=\frac{2\rho th}{\mu},$$

which is proportional to $h$. It equals 2 (2300 kg/m³)(20 µm)(800 nm) / (0.001 Pa s) = 73.6 µs. The period is

$$P=\frac{2\pi}{\sqrt{k/m-(c/2m)^2}}.$$

With $k$ = 1750 N/m, $m$ = 4.60 mg and $c$ = 0.125 N s/m, $P$ = 449 µs.

**Student:** So A swings through centre while its amplitude decays, and B creeps in without oscillating.

**Lecturer:** Yes: $h_c$ separates the two motions, and well below it $\tau$ sets the centring time.